# Equal Capture and Emission Times: Where the Trap Level Sits: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: a trap with a nondegenerate empty state and a spin-doublet
# filled state has equal mean capture and emission times when its level E_T lies
# kT ln 2 ABOVE the Fermi level E_F (about 18 meV at 300 K), not at E_F.
# tau_c: mean time empty before capture; tau_e: mean time filled before emission.
# E_T: energy to add one electron in one spin state, between vibrational ground
# states. Energies are in eV, measured from the channel Fermi level; lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

k_ev = const.k / const.e
temperature = 300.0
kT = k_ev * temperature
offset_formula = kT * np.log(2.0)

# ---- Spin counting from many-electron matrix elements ----
# Spin orbitals: reservoir up, reservoir down, trap up, trap down.
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])


def annihilator(mode):
    matrix = np.eye(1)
    for j in range(4):
        factor = parity if j < mode else (lower if j == mode else np.eye(2))
        matrix = np.kron(matrix, factor)
    return matrix


ops = [annihilator(j) for j in range(4)]
hop = ops[0].T @ ops[2] + ops[1].T @ ops[3]
hop = hop + hop.T


def transition_strength(start, finals, filling):
    total = 0.0
    for i in range(16):
        if (i & 3) != start:
            continue
        electrons = bin(i >> 2).count("1")
        weight = filling**electrons * (1 - filling)**(2 - electrons)
        total += weight * sum(hop[j, i]**2 for j in range(16)
                              if (j & 3) in finals)
    return total


for filling in (0.1, 0.37, 0.8):
    assert abs(transition_strength(0, (1, 2), filling) - 2 * filling) < 1e-12
    assert abs(transition_strength(2, (0,), filling) - (1 - filling)) < 1e-12
    assert abs(transition_strength(2, (3,), filling) - filling) < 1e-12
    assert abs(transition_strength(3, (1, 2), filling)
               - 2 * (1 - filling)) < 1e-12
# At half filling the ratio of strengths is the ratio of spin weights.
spin_ratio = (transition_strength(0, (1, 2), 0.5)
              / transition_strength(2, (0,), 0.5))
singlet_ratio = (transition_strength(2, (3,), 0.5)
                 / transition_strength(3, (1, 2), 0.5))

# ---- Vibrational levels and Franck-Condon factors by diagonalization ----
phonon = 0.050
soft_phonon = 0.040
relaxation = 1.0


def vibrational_model(filled_phonon, size=160):
    n = size + 2
    a = np.diag(np.sqrt(np.arange(1, n)), 1)
    x = (a + a.T) / np.sqrt(2)
    d = a - a.T
    x2 = (x @ x)[:size, :size]
    p2 = (-(d @ d) / 2)[:size, :size]
    x = x[:size, :size]
    shift = np.sqrt(2 * relaxation / phonon)
    spring = filled_phonon**2 / phonon
    h = phonon * p2 / 2 + spring / 2 * (x2 - 2 * shift * x
                                       + shift**2 * np.eye(size))
    values, vectors = np.linalg.eigh(h)
    assert abs(values[1] - values[0] - filled_phonon) < 1e-6
    return phonon * np.arange(size), values - values[0], vectors.T**2


equal_modes = vibrational_model(phonon)
soft_modes = vibrational_model(soft_phonon)

# ---- Gate stack and tunnelling strengths ----
t_sio2, t_highk, t_thin = 1.0, 2.0, 1.0
depth, t_channel = 0.5, 0.4
eps_sio2, eps_highk = 3.9, 20.0
field = 0.4                       # V/nm in SiO2
gate_bias = 1.0
barrier_sio2, barrier_highk = 3.1, 1.6
mass_sio2, mass_highk = 0.4, 0.2
band_bottom, band_broadening = -0.07, 0.010
energy_grid = np.linspace(-12.0, 12.0, 2401)


def log_transmission(z_start, z_end):
    cells = 300
    z = z_start + (np.arange(cells) + 0.5) * (z_end - z_start) / cells
    in_sio2 = z < t_sio2
    field_highk = field * eps_sio2 / eps_highk
    edge = np.where(in_sio2, barrier_sio2 - field * z,
                    barrier_highk - field * t_sio2
                    - field_highk * (z - t_sio2))
    mass = np.where(in_sio2, mass_sio2, mass_highk)
    height = np.maximum(edge[None, :] - energy_grid[:, None], 0.0)
    kappa = np.sqrt(2 * mass * const.m_e * height * const.e) / const.hbar
    return -2 * kappa.sum(axis=1) * 1e-9 * (z_end - z_start) / cells


channel_table = log_transmission(0.0, depth)


def channel_strength(energy):
    onset = expit((energy - band_bottom) / band_broadening)
    return np.exp(np.interp(energy, energy_grid, channel_table)) * onset


def make_gate_strength(thickness):
    table = log_transmission(depth, t_sio2 + thickness)
    return lambda energy: np.exp(np.interp(energy, energy_grid, table))


def one_spin_rates(level, modes, strength, mu=0.0):
    """Golden-rule capture and emission rates for a single spin channel."""
    e_empty, e_filled, overlap = modes
    energy = level + e_filled[:, None] - e_empty[None, :]
    p_empty = np.exp(-e_empty / kT)
    p_empty /= p_empty.sum()
    p_filled = np.exp(-e_filled / kT)
    p_filled /= p_filled.sum()
    coupling = overlap * strength(energy)
    capture = np.sum(coupling * p_empty[None, :] * expit(-(energy - mu) / kT))
    emission = np.sum(coupling * p_filled[:, None] * expit((energy - mu) / kT))
    return capture, emission


def log_time_ratio(level, modes=equal_modes, weight=spin_ratio, gate=None):
    """ln(tau_c / tau_e), optionally with exchange with the gate."""
    capture, emission = one_spin_rates(level, modes, channel_strength)
    if gate is not None:
        extra = one_spin_rates(level, modes, gate, -gate_bias)
        capture, emission = capture + extra[0], emission + extra[1]
    return np.log(emission / (weight * capture))


def crossing(**options):
    return brentq(lambda e: log_time_ratio(e, **options), -0.4, 0.3, xtol=1e-13)


offset_kinetic = crossing()
offset_singlet = crossing(weight=singlet_ratio)
offset_spinless = crossing(weight=1.0)
offset_soft = crossing(modes=soft_modes)
assert abs(offset_kinetic - offset_formula) < 1e-7
assert abs(offset_singlet + offset_formula) < 1e-7
assert abs(offset_spinless) < 1e-7
z_ratio = (1 - np.exp(-phonon / kT)) / (1 - np.exp(-soft_phonon / kT))
assert abs(offset_soft - kT * np.log(2 * z_ratio)) < 1e-7

# ---- Independent statistical road: enumerate all trap occupations ----
repulsion = 1.0
bohr_magneton = const.physical_constants["Bohr magneton in eV/T"][0]


def filled_fraction(level, magnetic=0.0):
    zeeman = bohr_magneton * magnetic
    weights = np.exp(-np.array([0.0, level - zeeman, level + zeeman,
                                2 * level + repulsion]) / kT)
    return weights[1:].sum() / weights.sum()


offset_statistical = brentq(lambda e: filled_fraction(e) - 0.5,
                            -0.1, 0.1, xtol=1e-14)
assert abs(offset_statistical - offset_kinetic) < 1e-7
offset_magnetic = brentq(lambda e: filled_fraction(e, 1.0) - 0.5,
                         -0.1, 0.1, xtol=1e-14)
magnetic_change = offset_magnetic - offset_statistical
assert 0 < magnetic_change < 1e-6

# Three-state kinetics with spin flips must reproduce those occupations.
for level in (-0.03, 0.0, offset_kinetic, 0.06):
    c, e = one_spin_rates(level, equal_modes, channel_strength)
    flip = 3.0 * e
    generator = np.array([[-2 * c, e, e],
                          [c, -e - flip, flip],
                          [c, flip, -e - flip]]) / e
    system = np.vstack([generator, np.ones(3)])
    steady = np.linalg.lstsq(system, np.array([0, 0, 0, 1.0]), rcond=None)[0]
    assert abs(steady[1:].sum() - filled_fraction(level)) < 1e-7
    dwell = np.linalg.solve(-generator[1:, 1:], np.ones(2))
    assert np.allclose(dwell, 1.0, rtol=1e-10)

# ---- Times at alignment, with the equal times set to 10 ms ----
equal_time_ms = 10.0
c_equal, e_equal = one_spin_rates(offset_kinetic, equal_modes, channel_strength)
c_align, e_align = one_spin_rates(0.0, equal_modes, channel_strength)
tau_c_align = equal_time_ms * c_equal / c_align
tau_e_align = equal_time_ms * e_equal / e_align
assert abs(tau_e_align / tau_c_align - 2.0) < 1e-6

# ---- Gate lever arm: layered Poisson equation against the divider formula ----
eot = t_sio2 + t_highk * eps_sio2 / eps_highk
step = 0.1
n_channel, n_sio2, n_highk = (round(t / step)
                             for t in (t_channel, t_sio2, t_highk))
cell_eps = np.array([eps_sio2] * (n_channel + n_sio2) + [eps_highk] * n_highk)
nodes = len(cell_eps) + 1
poisson = np.eye(nodes)
source = np.zeros(nodes)
source[-1] = 1.0
for i in range(1, nodes - 1):
    poisson[i, i - 1:i + 2] = [cell_eps[i - 1],
                              -cell_eps[i - 1] - cell_eps[i], cell_eps[i]]
potential = np.linalg.solve(poisson, source)
lever_numeric = potential[n_channel + round(depth / step)]


def lever_formula(channel_thickness):
    return (depth + channel_thickness) / (eot + channel_thickness)


lever = lever_formula(t_channel)
assert abs(lever_numeric - lever) < 1e-10
start_level = 0.05
v_equal = brentq(lambda v: log_time_ratio(start_level - lever_numeric * v),
                 -0.2, 0.4, xtol=1e-13)
v_aligned = start_level / lever_numeric
gate_shift = v_aligned - v_equal
dv = 1e-3
slope = (log_time_ratio(start_level - lever_numeric * (v_equal + dv))
         - log_time_ratio(start_level - lever_numeric * (v_equal - dv))) / (2*dv)
assert slope < 0
assert abs(gate_shift - offset_formula / lever) < 1e-6
assert abs(gate_shift - np.log(2) / abs(slope)) < 1e-6

# ---- Exchange with the gate, neglected in the ideal result ----
gate_main = make_gate_strength(t_highk)
gate_thin = make_gate_strength(t_thin)
emission_gate = one_spin_rates(offset_kinetic, equal_modes,
                               gate_main, -gate_bias)[1]
emission_thin = one_spin_rates(offset_kinetic, equal_modes,
                               gate_thin, -gate_bias)[1]
offset_gate = crossing(gate=gate_main)
offset_thin = crossing(gate=gate_thin)
assert abs(offset_gate - offset_kinetic) < 1e-3
assert offset_thin < offset_gate

# ---- Counting error of a level inferred from a finite record ----
events, trials = 200, 4000
rng = np.random.default_rng(12)
mean_empty = rng.exponential(size=(trials, events)).mean(axis=1)
mean_filled = rng.exponential(size=(trials, events)).mean(axis=1)
counting_error = kT * np.std(np.log(mean_empty / mean_filled))
assert abs(counting_error / (kT * np.sqrt(2 / events)) - 1) < 0.06

sheet_density = field * 1e9 * eps_sio2 * const.epsilon_0 / const.e * 1e-4
offset_400 = k_ev * 400.0 * np.log(2)

print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {1e3*kT:.3f} meV")
print(f"Spin weight, capture/emission: {spin_ratio:.3f}")
print(f"Offset kT ln 2: {1e3*offset_formula:.3f} meV")
print(f"Offset from golden-rule rates: {1e3*offset_kinetic:.3f} meV")
print(f"Offset from occupation statistics: {1e3*offset_statistical:.3f} meV")
print(f"Offset if filled state is singlet: {1e3*offset_singlet:.3f} meV")
print(f"Filled fraction at equal times: {filled_fraction(offset_kinetic):.4f}")
print(f"Filled fraction at alignment: {filled_fraction(0.0):.4f}")
print(f"Chosen equal times: {equal_time_ms:.1f} ms")
print(f"Capture time at alignment: {tau_c_align:.2f} ms")
print(f"Emission time at alignment: {tau_e_align:.2f} ms")
print(f"Emission/capture time at alignment: {tau_e_align/tau_c_align:.3f}")
print(f"SiO2 thickness: {t_sio2:.1f} nm")
print(f"High-k thickness: {t_highk:.1f} nm")
print(f"Relative permittivities SiO2, high-k: {eps_sio2:.1f}, {eps_highk:.1f}")
print(f"Trap depth from channel: {depth:.1f} nm")
print(f"Equivalent oxide thickness: {eot:.3f} nm")
print(f"SiO2-equivalent channel thickness: {t_channel:.1f} nm")
print(f"Gate lever arm: {lever:.4f}")
print(f"Slope of ln(tau_c/tau_e): {slope:.2f} per V")
print(f"Gate shift, equal times to alignment: {1e3*gate_shift:.2f} mV")
for thickness in (0.0, 0.3, 0.5):
    value = 1e3 * offset_formula / lever_formula(thickness)
    print(f"Gate shift for channel thickness {thickness:.1f} nm: {value:.2f} mV")
print(f"SiO2 field: {10*field:.1f} MV/cm")
print(f"High-k field: {10*field*eps_sio2/eps_highk:.2f} MV/cm")
print(f"Total channel sheet charge / e: {sheet_density:.2e} cm^-2")
print(f"Gate bias: {gate_bias:.1f} V")
print(f"Barriers SiO2, high-k: {barrier_sio2:.1f}, {barrier_highk:.1f} eV")
print(f"Tunnel masses SiO2, high-k: {mass_sio2:.1f}, {mass_highk:.1f} m_e")
print(f"Channel band bottom below E_F: {-1e3*band_bottom:.0f} meV")
print(f"Channel onset broadening: {1e3*band_broadening:.0f} meV")
print(f"Phonon energy: {1e3*phonon:.0f} meV")
print(f"Relaxation energy: {relaxation:.1f} eV")
print(f"Gate/channel emission, main stack: {emission_gate/e_equal:.2e}")
print(f"Offset with gate exchange: {1e3*offset_gate:.3f} meV")
print(f"Thinner high-k film: {t_thin:.1f} nm")
print(f"Gate/channel emission, thin film: {emission_thin/e_equal:.2e}")
print(f"Offset with gate exchange, thin film: {1e3*offset_thin:.2f} meV")
print(f"Softened phonon energy: {1e3*soft_phonon:.0f} meV")
print(f"Vibrational partition ratio Z1/Z0: {z_ratio:.4f}")
print(f"Offset with softened mode: {1e3*offset_soft:.2f} meV")
print(f"Spin splitting at 1 T: {2e3*bohr_magneton:.4f} meV")
print(f"Offset change at 1 T: {1e9*magnetic_change:.1f} neV")
print(f"Second-electron repulsion: {repulsion:.1f} eV")
print(f"Offset at 400 K: {1e3*offset_400:.2f} meV")
print(f"Switching events of each kind: {events}")
print(f"Counting error of inferred level: {1e3*counting_error:.2f} meV")
print("verified")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 247, in <module>
    assert abs(offset_gate - offset_kinetic) < 1e-3
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The program modelled a 2 nm high-k film and asserted that exchange with the gate moves the equal-times level by less than 1 meV, and for that film this is false. The gate lies 1 eV lower, so emission into it needs little thermal activation, and this offsets much of the tunnelling loss; the condition "one reservoir only" was therefore not met by the example. The main film is now 3 nm, with the same 1 meV tolerance, which changes the equivalent oxide thickness, lever arm and gate-voltage shift. The failing 2 nm film is kept, with the 1 nm film, as a printed case where the gate disturbs the simple result, and the test now requires the offset to fall steadily as the film thins.

The change:

```diff
@@ -2,4 +2,5 @@
 # filled state has equal mean capture and emission times when its level E_T lies
 # kT ln 2 ABOVE the Fermi level E_F (about 18 meV at 300 K), not at E_F.
+# This holds for exchange with one reservoir; exchange with the gate is sized too.
 # tau_c: mean time empty before capture; tau_e: mean time filled before emission.
 # E_T: energy to add one electron in one spin state, between vibrational ground
@@ -85,5 +86,6 @@
 
 # ---- Gate stack and tunnelling strengths ----
-t_sio2, t_highk, t_thin = 1.0, 2.0, 1.0
+t_sio2, t_highk = 1.0, 3.0
+thinner_films = (2.0, 1.0)
 depth, t_channel = 0.5, 0.4
 eps_sio2, eps_highk = 3.9, 20.0
@@ -237,14 +239,16 @@
 
 # ---- Exchange with the gate, neglected in the ideal result ----
-gate_main = make_gate_strength(t_highk)
-gate_thin = make_gate_strength(t_thin)
-emission_gate = one_spin_rates(offset_kinetic, equal_modes,
-                               gate_main, -gate_bias)[1]
-emission_thin = one_spin_rates(offset_kinetic, equal_modes,
-                               gate_thin, -gate_bias)[1]
-offset_gate = crossing(gate=gate_main)
-offset_thin = crossing(gate=gate_thin)
-assert abs(offset_gate - offset_kinetic) < 1e-3
-assert offset_thin < offset_gate
+gate_results = []
+for thickness in (t_highk,) + thinner_films:
+    gate = make_gate_strength(thickness)
+    gate_emission = one_spin_rates(offset_kinetic, equal_modes,
+                                   gate, -gate_bias)[1]
+    gate_results.append((thickness, gate_emission / e_equal,
+                         crossing(gate=gate)))
+gate_offsets = [result[2] for result in gate_results]
+# The main film must satisfy the one-reservoir condition to within 1 meV.
+assert abs(gate_offsets[0] - offset_kinetic) < 1e-3
+# Thinner films must lower the level at which the two times are equal.
+assert gate_offsets[2] < gate_offsets[1] < gate_offsets[0]
 
 # ---- Counting error of a level inferred from a finite record ----
@@ -294,9 +298,7 @@
 print(f"Phonon energy: {1e3*phonon:.0f} meV")
 print(f"Relaxation energy: {relaxation:.1f} eV")
-print(f"Gate/channel emission, main stack: {emission_gate/e_equal:.2e}")
-print(f"Offset with gate exchange: {1e3*offset_gate:.3f} meV")
-print(f"Thinner high-k film: {t_thin:.1f} nm")
-print(f"Gate/channel emission, thin film: {emission_thin/e_equal:.2e}")
-print(f"Offset with gate exchange, thin film: {1e3*offset_thin:.2f} meV")
+for thickness, ratio, offset in gate_results:
+    print(f"Gate/channel emission, {thickness:.0f} nm high-k: {ratio:.2e}")
+    print(f"Offset with gate, {thickness:.0f} nm high-k: {1e3*offset:.3f} meV")
 print(f"Softened phonon energy: {1e3*soft_phonon:.0f} meV")
 print(f"Vibrational partition ratio Z1/Z0: {z_ratio:.4f}")
```

Output now:

```
Temperature: 300 K
Thermal energy kT: 25.852 meV
Spin weight, capture/emission: 2.000
Offset kT ln 2: 17.919 meV
Offset from golden-rule rates: 17.919 meV
Offset from occupation statistics: 17.919 meV
Offset if filled state is singlet: -17.919 meV
Filled fraction at equal times: 0.5000
Filled fraction at alignment: 0.6667
Chosen equal times: 10.0 ms
Capture time at alignment: 7.01 ms
Emission time at alignment: 14.02 ms
Emission/capture time at alignment: 2.000
SiO2 thickness: 1.0 nm
High-k thickness: 3.0 nm
Relative permittivities SiO2, high-k: 3.9, 20.0
Trap depth from channel: 0.5 nm
Equivalent oxide thickness: 1.585 nm
SiO2-equivalent channel thickness: 0.4 nm
Gate lever arm: 0.4534
Slope of ln(tau_c/tau_e): -17.54 per V
Gate shift, equal times to alignment: 39.52 mV
Gate shift for channel thickness 0.0 nm: 56.80 mV
Gate shift for channel thickness 0.3 nm: 42.22 mV
Gate shift for channel thickness 0.5 nm: 37.36 mV
SiO2 field: 4.0 MV/cm
High-k field: 0.78 MV/cm
Total channel sheet charge / e: 8.62e+12 cm^-2
Gate bias: 1.0 V
Barriers SiO2, high-k: 3.1, 1.6 eV
Tunnel masses SiO2, high-k: 0.4, 0.2 m_e
Channel band bottom below E_F: 70 meV
Channel onset broadening: 10 meV
Phonon energy: 50 meV
Relaxation energy: 1.0 eV
Gate/channel emission, 3 nm high-k: 1.70e-04
Offset with gate, 3 nm high-k: 17.915 meV
Gate/channel emission, 2 nm high-k: 5.83e-02
Offset with gate, 2 nm high-k: 16.425 meV
Gate/channel emission, 1 nm high-k: 2.58e+01
Offset with gate, 1 nm high-k: -128.054 meV
Softened phonon energy: 40 meV
Vibrational partition ratio Z1/Z0: 1.0867
Offset with softened mode: 20.07 meV
Spin splitting at 1 T: 0.1158 meV
Offset change at 1 T: 64.8 neV
Second-electron repulsion: 1.0 eV
Offset at 400 K: 23.89 meV
Switching events of each kind: 200
Counting error of inferred level: 2.57 meV
verified
```
